# Interface dipole difference between type-A and type-B NiSi2 on silicon(111): test program

```python
# Result under test: for two interfaces between the same two bulk solids,
#   D_B - D_A = -eps0 * (Phi_B - Phi_A) / e
# Phi: electron Schottky barrier; D: dipole moment per area (C/m) of the total
# charge, positive when positive charge lies on the silicon side.
# The z axis points from silicide (z < 0) to silicon (z > 0).
# A: silicide oriented like silicon; B: silicide rotated 180 deg about [111].
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

e, eps0 = const.e, const.epsilon_0
a = const.physical_constants["lattice parameter of silicon"][0]
debye = 1e-21 / const.c
nm = 1e-9

# ---------- inputs ----------
phi_A, phi_B = 0.65, 0.79          # barriers, eV
kappa = 12.0                       # chosen relative permittivity
donors = 1e22                      # chosen donor density, m^-3
fermi_depth = 0.20                 # chosen bulk E_c - E_F, eV

# ---------- derived result ----------
area = np.sqrt(3) * a**2 / 4
bond = np.sqrt(3) * a / 4
delta_phi = phi_B - phi_A
delta_D = -eps0 * delta_phi        # eV divided by e is volts
delta_p = delta_D * area

# ---------- geometry: shared surface cell, different bulk orientation ----------
t1 = a / 2 * np.array([1.0, -1.0, 0.0])
t2 = a / 2 * np.array([0.0, 1.0, -1.0])
assert abs(np.linalg.norm(np.cross(t1, t2)) / area - 1) < 1e-12
primitive = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float).T
normal = np.ones(3) / np.sqrt(3)
rotation = 2 * np.outer(normal, normal) - np.eye(3)


def distance_from_integer(vector):
    coefficients = np.linalg.solve(primitive, rotation @ vector)
    return np.max(np.abs(coefficients - np.round(coefficients)))


in_plane_misfit = max(distance_from_integer(t1), distance_from_integer(t2))
bulk_misfit = max(distance_from_integer(v) for v in primitive.T)
assert in_plane_misfit < 1e-10
assert bulk_misfit > 0.1
neighbours = [a / 4 * np.array(v, float) for v in
              [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]]
assert all(abs(np.linalg.norm(v) / bond - 1) < 1e-12 for v in neighbours)

# ---------- Poisson integration for two model interfaces ----------
period = a / np.sqrt(3)
points = 200
dz = period / points
z = np.arange(-12 * points, 12 * points + 1) * dz


def gaussian(centre, width):
    return (np.exp(-(z - centre)**2 / (2 * width**2))
            / (width * np.sqrt(2 * np.pi)))


def running_integral(f):
    return np.concatenate(([0.0], np.cumsum((f[1:] + f[:-1]) * dz / 2)))


def bulk_potential_step(transfer, separation, shift):
    """Mean silicon potential minus mean silicide potential, in volts."""
    rho = np.zeros_like(z)
    for j in range(8):
        left = -(j + 0.5) * period - shift
        right = (j + 0.5) * period
        rho += 5 * (gaussian(left, 0.03 * nm) - gaussian(left, 0.07 * nm))
        rho += 4 * (gaussian(right, 0.03 * nm) - gaussian(right, 0.06 * nm))
    rho += transfer * (gaussian(separation / 2, 0.04 * nm)
                       - gaussian(-separation / 2, 0.04 * nm))
    rho *= e / area
    potential = -running_integral(running_integral(rho) / eps0)
    middle = 12 * points
    silicide = potential[middle - 5 * points:middle - 4 * points].mean()
    silicon = potential[middle + 4 * points:middle + 5 * points].mean()
    return silicon - silicide


model_shift = 0.037 * nm
q1, s1, q2, s2 = 0.010, 0.20 * nm, -0.020, 0.15 * nm
step_1 = bulk_potential_step(q1, s1, 0.0)
step_2 = bulk_potential_step(q2, s2, model_shift)
step_change = step_2 - step_1
moment_change = e * (q2 * s2 - q1 * s1) / area / eps0
assert abs(step_change - moment_change) < 1e-4
shift_only = (bulk_potential_step(q1, s1, model_shift) - step_1)
assert abs(shift_only) < 1e-4

# ---------- direct Coulomb sum over a finite lattice of charge pairs ----------
disc_radius = 200 * nm
height = 0.8 * nm
side = a / np.sqrt(2)
index = np.arange(-610, 611)
i, j = np.meshgrid(index, index)
r2 = (side**2 * (i * i + j * j + i * j)).ravel()
r2 = r2[r2 < disc_radius**2]
pair_charge = delta_p / bond       # charge on the silicon side of each pair


def lattice_potential(height_z):
    near = 1 / np.sqrt(r2 + (height_z - bond / 2)**2)
    far = 1 / np.sqrt(r2 + (height_z + bond / 2)**2)
    return pair_charge * np.sum(near - far) / (4 * np.pi * eps0)


# An electron has charge -e, so its energy step in eV is minus the voltage.
lattice_step = -(lattice_potential(height) - lattice_potential(-height))
# The finite disc loses a fraction of about height/disc_radius = 0.4 percent.
assert abs(lattice_step / delta_phi - 1) < 0.006

# ---------- screening of a bare dipole by a dielectric region ----------
n_grid = 801
h = 0.005 * nm
x = (np.arange(n_grid) - n_grid // 2) * h
x_mid = (x[1:] + x[:-1]) / 2
permittivity = eps0 * np.where(np.abs(x_mid) < 0.6 * nm, kappa, 1.0)
bare_profile = (np.exp(-(x - 0.12 * nm)**2 / (2 * (0.03 * nm)**2))
                - np.exp(-(x + 0.12 * nm)**2 / (2 * (0.03 * nm)**2)))
bare_density = bare_profile * 1e7  # C/m^3, arbitrary linear scale
bands = np.zeros((3, n_grid))
source = bare_density * h**2
bands[1, 0] = 1.0
source[0] = 0.0
bands[1, 1:-1] = permittivity[:-1] + permittivity[1:]
bands[0, 2:] = -permittivity[1:]
bands[2, :-2] = -permittivity[:-1]
bands[1, -1] = permittivity[-1]
bands[2, -2] = -permittivity[-1]
screened = solve_banded((1, 1), bands, source)
bare_moment = np.sum(x * bare_density) * h
total_density = -eps0 * np.diff(screened, 2) / h**2
total_moment = np.sum(x[1:-1] * total_density) * h
screening_ratio = bare_moment / total_moment
assert abs(screening_ratio / kappa - 1) < 1e-6
assert abs((screened[-1] - screened[0]) * eps0 / total_moment - 1) < 1e-6

electrons_bare_1 = abs(delta_p) / (e * bond)
electrons_bare_k = kappa * electrons_bare_1

# ---------- depletion field and image-force lowering ----------
eps_s = kappa * eps0


def depletion_field(barrier):
    return np.sqrt(2 * e * donors * (barrier - fermi_depth) / eps_s)


def image_lowering(barrier):
    return np.sqrt(e * depletion_field(barrier) / (4 * np.pi * eps_s))


for barrier in (phi_A, phi_B):
    field = depletion_field(barrier)

    def band(position):
        return (barrier - field * position
                + e * donors * position**2 / (2 * eps_s))

    def band_with_image(position):
        return band(position) - e / (16 * np.pi * eps_s * position)

    bottom = minimize_scalar(band, bounds=(0, 2e-6), method="bounded",
                             options={"xatol": 1e-13}).fun
    assert abs(bottom - fermi_depth) < 1e-6
    top = -minimize_scalar(lambda u: -band_with_image(u * nm),
                           bounds=(0.2, 30), method="bounded",
                           options={"xatol": 1e-8}).fun
    # The formula neglects field variation near the top, below 0.2 meV here.
    assert abs((barrier - top) - image_lowering(barrier)) < 2e-4

lowering_A, lowering_B = image_lowering(phi_A), image_lowering(phi_B)
correction = lowering_B - lowering_A
assert 0 < correction < 0.005

# ---------- printed numbers ----------
rounding = 0.01                    # two inputs, each uncertain by 0.005 eV
p_low = eps0 * (delta_phi - rounding) * area
p_high = eps0 * (delta_phi + rounding) * area
print(f"barrier type A: {phi_A:.2f} eV")
print(f"barrier type B: {phi_B:.2f} eV")
print(f"barrier difference B-A: {delta_phi:.2f} eV")
print(f"silicon lattice parameter: {a/nm:.4f} nm")
print(f"1x1 cell area: {area/nm**2:.4f} nm^2")
print(f"silicon bond length: {bond/nm:.4f} nm")
print(f"in-plane lattice misfit after rotation: {in_plane_misfit:.1e}")
print(f"bulk lattice misfit after rotation: {bulk_misfit:.3f}")
print(f"dipole density difference B-A: {delta_D:.3e} C/m")
print(f"dipole difference per cell B-A: {delta_p:.3e} C m")
print(f"dipole difference per cell B-A: {delta_p/debye:.4f} debye")
print(f"magnitude per cell, lower rounding limit: {p_low:.2e} C m")
print(f"magnitude per cell, upper rounding limit: {p_high:.2e} C m")
print(f"model interface 1 transfer: {q1:.3f} e over {s1/nm:.2f} nm")
print(f"model interface 2 transfer: {q2:.3f} e over {s2/nm:.2f} nm")
print(f"model silicide shift: {model_shift/nm:.3f} nm")
print(f"Poisson step change 2-1: {step_change:.4f} V")
print(f"dipole-moment step change 2-1: {moment_change:.4f} V")
print(f"step change from shift alone: {abs(shift_only):.1e} V")
print(f"lattice-sum disc radius: {disc_radius/nm:.0f} nm")
print(f"lattice-sum observation height: {height/nm:.1f} nm")
print(f"lattice-sum electron energy step: {lattice_step:.4f} eV")
print(f"chosen relative permittivity: {kappa:.0f}")
print(f"bare/total dipole ratio, numerical: {screening_ratio:.4f}")
print(f"transfer per cell, permittivity 1: {electrons_bare_1:.4f} electrons")
print(f"transfer per cell, chosen permittivity: {electrons_bare_k:.4f} electrons")
print(f"donor density: {donors:.1e} m^-3")
print(f"bulk E_c - E_F: {fermi_depth:.2f} eV")
print(f"depletion field A: {depletion_field(phi_A):.3e} V/m")
print(f"depletion field B: {depletion_field(phi_B):.3e} V/m")
print(f"image lowering A: {1e3*lowering_A:.2f} meV")
print(f"image lowering B: {1e3*lowering_B:.2f} meV")
print(f"image correction to barrier difference: {1e3*correction:.2f} meV")
print(f"relative image correction: {100*correction/delta_phi:.2f} percent")
print("done: every assertion held")
```

Running it gives:

```
barrier type A: 0.65 eV
barrier type B: 0.79 eV
barrier difference B-A: 0.14 eV
silicon lattice parameter: 0.5431 nm
1x1 cell area: 0.1277 nm^2
silicon bond length: 0.2352 nm
in-plane lattice misfit after rotation: 2.2e-16
bulk lattice misfit after rotation: 0.333
dipole density difference B-A: -1.240e-12 C/m
dipole difference per cell B-A: -1.583e-31 C m
dipole difference per cell B-A: -0.0475 debye
magnitude per cell, lower rounding limit: 1.47e-31 C m
magnitude per cell, upper rounding limit: 1.70e-31 C m
model interface 1 transfer: 0.010 e over 0.20 nm
model interface 2 transfer: -0.020 e over 0.15 nm
model silicide shift: 0.037 nm
Poisson step change 2-1: -0.7084 V
dipole-moment step change 2-1: -0.7084 V
step change from shift alone: 5.9e-13 V
lattice-sum disc radius: 200 nm
lattice-sum observation height: 0.8 nm
lattice-sum electron energy step: 0.1394 eV
chosen relative permittivity: 12
bare/total dipole ratio, numerical: 12.0000
transfer per cell, permittivity 1: 0.0042 electrons
transfer per cell, chosen permittivity: 0.0504 electrons
donor density: 1.0e+22 m^-3
bulk E_c - E_F: 0.20 eV
depletion field A: 3.684e+06 V/m
depletion field B: 4.218e+06 V/m
image lowering A: 21.03 meV
image lowering B: 22.50 meV
image correction to barrier difference: 1.47 meV
relative image correction: 1.05 percent
done: every assertion held
```
